# The Z ln Z correlation energy of heavy neutral atoms

## 1. A uniform ball

Put $Z$ electrons at uniform density in a ball of radius $R_0Z^{-1/3}$, with $R_0$ fixed. The density is $n=3Z^2/(4\pi R_0^3)$, and the radius $r_s=(3/4\pi n)^{1/3}$ of the sphere holding one electron is $R_0Z^{-2/3}$. Section 2 shows that a dense uniform electron gas has the correlation energy per electron $\varepsilon_c\to c_0\ln r_s-c_1$. Giving each electron this energy,

$$E_c=-\tfrac23c_0\,Z\ln Z+Z\,(c_0\ln R_0-c_1).$$

The radius $R_0$ enters the order-$Z$ term and not the $Z\ln Z$ term, which needs two facts: there are $Z$ electrons and their density grows as $Z^2$. A heavy atom shares both.

Units are hartree atomic units. The atom is neutral, nonrelativistic and spin-unpolarized, with a fixed point nucleus, and $Z\to\infty$. What is derived is the local (LDA) energy $\int n\,\varepsilon_c\,d^3r$ on the Thomas-Fermi (TF) density. Its relation to the true correlation energy is an estimate, given in section 5.

## 2. The dense electron gas

### The ring sum

Let $v=4\pi/q^2$, $n=k_F^3/3\pi^2$, and $k_F=1/(\alpha r_s)$ with $\alpha=(4/9\pi)^{1/3}$. Scale the interaction by $\xi\in[0,1]$. By the Hellmann-Feynman theorem $dE/d\xi$ is the expectation value of the unscaled interaction, whose $\xi$-dependent part is $\frac1{2V}\sum_{\mathbf q}v\langle\rho_{-\mathbf q}\rho_{\mathbf q}\rangle_\xi$. The density response at imaginary frequency is $\Pi_\xi=-\frac2V\sum_m|\langle m|\rho_{\mathbf q}|0\rangle|^2\omega_m/(\omega_m^2+\omega^2)$, and $\int_0^\infty\omega_m\,d\omega/(\omega_m^2+\omega^2)=\pi/2$, so $\langle\rho_{-\mathbf q}\rho_{\mathbf q}\rangle/V=-\frac1\pi\int_0^\infty\Pi_\xi\,d\omega$. Correlation is what remains after the $\xi=0$ value (exchange) is subtracted. The random-phase approximation (RPA) lets the electrons respond freely to the external plus induced Hartree potential, $\Pi_\xi=\Pi_0/(1-\xi v\Pi_0)$. Since $\int_0^1v(\Pi_\xi-\Pi_0)\,d\xi=-\ln(1-v\Pi_0)-v\Pi_0$,

$$\varepsilon_{\rm RPA}=\frac1n\int\!\frac{d^3q}{(2\pi)^3}\int_0^\infty\!\frac{d\omega}{2\pi}\,\big[\ln(1-v\Pi_0)+v\Pi_0\big].$$

For free electrons the excitations are $\mathbf k\to\mathbf k+\mathbf q$ with energy $\Delta=\mathbf k\cdot\mathbf q+q^2/2$. The condition that $\mathbf k+\mathbf q$ be empty can be dropped, because terms with both states occupied cancel under $\mathbf k\to-\mathbf k-\mathbf q$, which reverses $\Delta$. With two spins, $\Pi_0=-4\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\Delta/(\Delta^2+\omega^2)$. Set $z=q/2k_F$, $u=\omega/qk_F$, and let $k_Fy$ be the component of $\mathbf k$ along $\mathbf q$. Then $\Delta=qk_F(y+z)$, slices of the Fermi sphere give $d^3k=\pi k_F^3(1-y^2)dy$, and

$$\Pi_0=-\frac{k_F}{\pi^2}g,\qquad g(z,u)=\frac1{4z}\int_{-1}^1\!dy\,\frac{(1-y^2)(y+z)}{(y+z)^2+u^2}.$$

Hence $-v\Pi_0=k_s^2g/q^2=\lambda g/z^2$, with $k_s^2=4k_F/\pi$ and $\lambda=1/(\pi k_F)=\alpha r_s/\pi$. The measure is $4\pi q^2dq\cdot qk_F\,du=64\pi k_F^5z^3dz\,du$, and the prefactor $(3\pi^2/k_F^3)\cdot64\pi k_F^5/(16\pi^4)$ gives

$$\varepsilon_{\rm RPA}=\frac{12k_F^2}{\pi}\int_0^\infty\!z^3dz\int_0^\infty\!du\left[\ln\!\Big(1+\frac{\lambda g}{z^2}\Big)-\frac{\lambda g}{z^2}\right].\tag{1}$$

### The logarithm

The second-order term of the bracket is $-\lambda^2g^2/2z^4$, and $k_F^2\lambda^2=1/\pi^2$, so

$$\varepsilon^{(2)}=-\frac6{\pi^3}\int\frac{dz}{z}\,G(z),\qquad G(z)=\int_0^\infty g^2du.$$

It has no density dependence, but it diverges at small $z$ if $G(0)\neq0$. Write $f(y)=y/(y^2+u^2)$. It is odd, so the zeroth order in $z$ of $\int(1-y^2)f(y+z)dy$ vanishes, and the first order, integrated by parts, gives

$$R(u)\equiv g(0,u)=\tfrac14\int_{-1}^1(1-y^2)f'dy=\tfrac12\int_{-1}^1yf\,dy=\int_0^1\frac{\mu^2d\mu}{\mu^2+u^2}.$$

Partial fractions give $\int_0^\infty du/[(\mu^2+u^2)(\nu^2+u^2)]=\frac{\pi}{2}\frac{1/\mu-1/\nu}{\nu^2-\mu^2}=\pi/[2\mu\nu(\mu+\nu)]$. By symmetry the unit square is twice the triangle $\nu<\mu$, where $\nu=\mu\tau$:

$$G(0)=\frac\pi2\iint\frac{\mu\nu}{\mu+\nu}=\pi\int_0^1\!\mu^2d\mu\int_0^1\!\frac{\tau\,d\tau}{1+\tau}=\frac\pi3(1-\ln2)=0.32134.$$

Each logarithmic interval of small momentum transfer thus contributes $-2c_0\,dq/q$ per electron, with

$$c_0=\frac{3G(0)}{\pi^3}=\frac{1-\ln2}{\pi^2}=0.0310907.$$

The expansion of the logarithm fails at $\lambda/z^2\sim1$, that is $q\sim k_s$, where screening sets in. Since $k_F/k_s=\frac12\sqrt{\pi k_F}\propto r_s^{-1/2}$,

$$\varepsilon_c\approx-2c_0\ln(k_F/k_s)=c_0\ln r_s+\text{const}.\tag{2}$$

### The constant

Split (1) at $z_0$ with $\sqrt\lambda\ll z_0\ll1$. Below $z_0$ replace $g$ by $R$; $g$ is even in $z$, so the error vanishes with $z_0$. With $w=z^2$, $W=z_0^2$, $a=\lambda R$, and $\frac{d}{dw}\ln(1+a/w)=-a/[w(w+a)]$, integration by parts gives

$$\int_0^W\!w\ln\!\Big(1+\frac aw\Big)dw=\frac{W^2}2\ln\!\Big(1+\frac aW\Big)+\frac a2\Big[W-a\ln\frac{W+a}a\Big],$$

which for $W\gg a$ is $aW-\frac{a^2}4-\frac{a^2}2\ln\frac Wa$. Subtracting $aW$ and halving ($z^3dz=\frac12w\,dw$) leaves $a^2[-\frac18+\frac14\ln(\lambda R)-\frac12\ln z_0]$. The inner part of (1) is therefore $-\frac{c_0}2+c_0\ln\lambda+\frac3{\pi^3}\int R^2\ln R\,du-2c_0\ln z_0$. Above $z_0$ second order suffices, the third being smaller by $\lambda/z_0^2$. Adding and subtracting $G(0)$ on $z_0<z<1$ makes the outer part $+2c_0\ln z_0-\frac6{\pi^3}J$, where

$$J=\int_0^1\![G-G(0)]\frac{dz}z+\int_1^\infty\!G\,\frac{dz}z.$$

The arbitrary $z_0$ cancels, and $\varepsilon_{\rm RPA}\to c_0\ln r_s+c_{\rm RPA}$ with

$$c_{\rm RPA}=c_0\ln\frac\alpha\pi-\frac{c_0}2+\frac3{\pi^3}\int_0^\infty\!R^2\ln R\,du-\frac6{\pi^3}J.$$

Quadrature gives $-0.176945$ for the integral and $J=-0.090043$; with $\alpha=0.521062$ the four terms are $-0.055858-0.015545-0.017120+0.017424=-0.071099$. Direct quadrature of (1) tests this: the slope between $r_s=10^{-5}$ and $10^{-6}$ is $0.0310905$, and the constant is reproduced within $10^{-6}$ hartree.

### Terms outside the ring sum

A term of order $k$ in the interaction scales as $k_F^2\lambda^k$ times a dimensionless integral. If $j$ of its interaction lines carry the same small momentum, the integral behaves as $\int_{\sqrt\lambda}z^{3-2j}dz$. Rings have $j=k$ and give $k_F^2\lambda^k\lambda^{2-k}\propto r_s^0$. Other terms have $j\le k-1$ and for $k\ge3$ give $k_F^2\lambda^3\propto r_s$, with a logarithm at $k=3$, $j=2$. This is power counting, not a bound. It leaves second-order exchange ($k=2$, $j=1$) as the one further term of order $r_s^0$, finite at small $z$, and a remainder $O(r_s\ln r_s)$.

Second-order perturbation theory gives $E_2=-\frac12\sum\langle ij|ab\rangle[\langle ab|ij\rangle-\langle ab|ji\rangle]/\Delta E$. Take holes $\mathbf k_1,-\mathbf k_2$ and particles $\mathbf k_1+\mathbf q,-\mathbf k_2-\mathbf q$, in units of $k_F$, with $k_i<1<|\mathbf k_i+\mathbf q|$. Then $\Delta E=\mathbf q\cdot\mathbf Q$ with $\mathbf Q=\mathbf k_1+\mathbf k_2+\mathbf q$, which is also the momentum transfer of the exchanged matrix element. The direct term has four spin combinations and prefactor $-\frac12\cdot4\cdot(4\pi)^2\cdot3\pi^2/(2\pi)^9=-3/16\pi^5$, the powers $k_F^{9-4-2-3}$ cancelling. This momentum sum was tested against $\varepsilon^{(2)}$ at three values of $q$, and at $q=0.001$ it gives $-0.0621814\,dq/q$, equal to $-2c_0$. Exchange has two spin combinations and the opposite sign:

$$\varepsilon_{2x}=\frac3{32\pi^5}\int\!\frac{d^3q}{q^2}\iint\!\frac{d^3k_1d^3k_2}{Q^2\,\mathbf q\cdot\mathbf Q}>0.$$

Give $\mathbf k_i+\mathbf q/2$ the component $\zeta_i$ along $\mathbf q$ and the squared transverse length $\eta_i$, so that $d^3k_i\to\pi\,d\eta_i\,d\zeta_i$, $\mathbf q\cdot\mathbf Q=qs$ with $s=\zeta_1+\zeta_2$, and $\max[0,1-(\zeta_i+\frac q2)^2]<\eta_i<1-(\zeta_i-\frac q2)^2$. The average of $1/(P+C\cos\varphi)$ over an angle is $(P^2-C^2)^{-1/2}$, so $1/Q^2$ averages to $1/D$ with

$$D^2=(s^2+\eta_1+\eta_2)^2-4\eta_1\eta_2=(\eta_1+s^2-\eta_2)^2+4s^2\eta_2,$$

and the same with $1\leftrightarrow2$. Then $\int d\eta_1/D=\operatorname{asinh}X_{12}$, $X_{12}=(\eta_1+s^2-\eta_2)/(2s\sqrt{\eta_2})$. Its $\eta_2$-derivative is $-(\eta_2+\eta_1+s^2)/(2\eta_2D)$. Integrating over $\eta_2$ by parts, with the numerator split as $(\eta_2+s^2-\eta_1)+2\eta_1$, gives the double primitive $F=\eta_2\operatorname{asinh}X_{12}+\eta_1\operatorname{asinh}X_{21}+D/2$. With $[F]$ its double difference over the limits and $3\cdot4\pi\cdot\pi^2/32\pi^5=3/8\pi^2$,

$$\varepsilon_{2x}=\frac3{8\pi^2}\int\frac{dq}q\iint\frac{d\zeta_1d\zeta_2}{s}\,[F]=0.024179$$

by quadrature. This was tested against the known closed form $\frac{\ln2}6-\frac{3\zeta(3)}{4\pi^2}$, which is not otherwise used. Thus $c_1=0.071099-0.024179=0.046920$.

## 3. The Thomas-Fermi density

In TF theory the electrons at $r$ fill a local Fermi sphere up to the chemical potential, which is zero for a neutral atom: $k_F^2/2=\phi$, $n=(2\phi)^{3/2}/3\pi^2$, and $\nabla^2\phi=4\pi n$ away from the nucleus. Put $\phi=Z\chi/r$, so $\nabla^2\phi=(Z/r)\,d^2\chi/dr^2$, and $r=bZ^{-1/3}x$. Both sides carry $Z^{2/3}$ after division by $Z/r$, leaving $\chi''=\frac{8\sqrt2}{3\pi}b^{3/2}\chi^{3/2}x^{-1/2}$. The choice $b^{3/2}=3\pi/8\sqrt2$, $b=0.88534$, gives

$$\chi''=\chi^{3/2}x^{-1/2},\qquad\chi(0)=1,\quad\chi(\infty)=0.$$

Inserting $\phi=Z^{4/3}\chi/bx$, $(2/b)^{3/2}=32/3\pi$ and $b^3=9\pi^2/128$,

$$n=\frac{32Z^2}{9\pi^3}\Big(\frac\chi x\Big)^{3/2},\qquad4\pi r^2n\,dr=Z\chi^{3/2}x^{1/2}dx,$$

$$r_s=a_sZ^{-2/3}\Big(\frac x\chi\Big)^{1/2},\qquad a_s=\Big(\frac{27\pi^2}{128}\Big)^{1/3}=1.27688.$$

The weight equals $x\chi''$, so the number of electrons beyond $x$ is

$$N_>(x)=Z\int_x^\infty x\chi''dx=Z(\chi-x\chi'),\tag{3}$$

which is $Z$ at $x=0$. Averages $\langle\cdot\rangle$ with the weight $\chi^{3/2}x^{1/2}dx$ are therefore normalized.

At large $x$ the equation is solved by $144/x^3$, both sides being $1728/x^5$. Writing $\chi=144x^{-3}Y(\ln x)$ gives $Y''-7Y'+12Y=12Y^{3/2}$; linearizing about $Y=1$ gives exponents with $\sigma^2-7\sigma-6=0$, and the decaying one is $\sigma=(7-\sqrt{73})/2\approx-0.77$. The numerical solution starts on this branch, is integrated inward, and has $\chi'(0)=-1.588071$.

## 4. The local energy: leading term, first correction, remainder

Write $\varepsilon_c=c_0\ln r_s-c_1+\delta(r_s)$ and insert $\ln r_s=-\frac23\ln Z+\ln a_s+\frac12\ln(x/\chi)$:

$$E_c^{\rm LDA}=-A\,Z\ln Z+B_{\rm LDA}Z+Z\langle\delta\rangle,\tag{4}$$

$$A=\frac{2c_0}3=\frac{2(1-\ln2)}{3\pi^2}=0.020727\ \text{hartree}=0.5640\ \text{eV},$$

$$B_{\rm LDA}=c_0\big[\ln a_s+\tfrac12\langle\ln(x/\chi)\rangle\big]-c_1.$$

As for the ball, $A$ uses $\langle1\rangle=1$ and $n\propto Z^2$; the shape of $\chi$ does not enter. The average in $B_{\rm LDA}$ converges, the weight going as $x^{1/2}$ at small $x$ and $x^{-4}$ at large $x$. Numerically $\langle\ln(x/\chi)\rangle=2.22313$, the bracket is $0.24442+1.11157=1.35599$, and

$$B_{\rm LDA}=0.0310907\times1.35599-0.046920=-0.00476\ \text{hartree}.$$

It is small through a near cancellation of $0.04216$ and $0.04692$, and so is sensitive to $c_1$. The PW92 parametrization has $c_1=0.046643$, read off from the functional at very high density, and gives $B_{\rm PW92}=-0.00448$. The RPA alone gives $-0.02894$.

Where $r_s<1$, $\delta=O(r_s\ln r_s)$. The average $\langle r_s\rangle=a_sZ^{-2/3}\int x\chi\,dx=1.27688\times9.1943\,Z^{-2/3}=11.74\,Z^{-2/3}$ converges, since $x\chi\sim x^{-2}$, and an extra factor $\ln x$ does not spoil this. The dense region therefore contributes $O(Z^{1/3}\ln Z)$ to $Z\langle\delta\rangle$.

In the outer region the expansion fails. There $r_s>1$ begins at $x\sim Z^{1/3}$, where $\chi\to144/x^3$ gives $\phi=144b^3/r^4=81\pi^2/8r^4$ and $n=(81\pi^2/4)^{3/2}/(3\pi^2r^6)=243\pi/8r^6$, independent of $Z$. Setting $n=3/4\pi$ gives $r^6=81\pi^2/2$, and the count beyond $r$ is $4\pi\cdot243\pi/(24r^3)=81\pi^2/2r^3$, so

$$N(r_s>1)\to\sqrt{81\pi^2/2}=\frac{9\pi}{\sqrt2}=19.99.$$

Equation (3) at $Z=10^{15}$ gives $19.99$. In this tail $|\delta|$ grows as $\ln r_s\sim2\ln r$ against a weight $r^{-4}dr$, so the tail adds $O(1)$ to the energy. Near the nucleus TF theory fails where $k_Fr\sim\sqrt{2Zr}\lesssim1$, that is $x\lesssim Z^{-2/3}$; this region holds $\frac23Zx^{3/2}=O(1)$ electrons and carries a local energy $O(\ln Z)$.

The numerical check integrates the full RPA and PW92 energies over the TF density. The slope of $E_c/Z$ in $\ln Z$ between $Z=10^9$ and $10^{10}$ is $-0.020727$ for both, and $E_c/Z+A\ln Z$ at $10^{10}$ is $-0.02894$ and $-0.00449$, within the tested $10^{-5}$ of the predicted constants. The PW92 remainder $\langle\delta\rangle$ is $-5.15\times10^{-5}$ at $10^6$ and $-8.65\times10^{-7}$ at $10^9$. The ratio $59.5$ lies below the factor $100$ of a pure $Z^{-2/3}$, as expected when a growing logarithm multiplies it; the test required a value between 30 and 100.

## 5. What the local approximation can and cannot fix

The local formula presumes that the density is nearly constant over the screening length $1/k_s$, the longest scale in (2). The measure is $t=|\nabla n|/(2k_sn)$. Let $p=x\chi'/\chi$ and $S=x^{3/2}\chi^{1/2}$. From $n\propto(\chi/x)^{3/2}$, $|\nabla n|/n=\frac32(1-p)/r$, so $t^2=\frac94(1-p)^2\pi/(16k_Fr^2)$. With $k_F=(2Z^{4/3}\chi/bx)^{1/2}$ the powers of $Z$ cancel in $k_Fr^2=\sqrt2\,b^{3/2}S=\frac{3\pi}8S$, and

$$t^2=\frac{3(1-p)^2}{8S}.\tag{5}$$

This is independent of $Z$, as finite differences of the density at two values of $Z$ confirm. It is $1.56$ at $x=1$, tends to $3\cdot16/96=\frac12$ at large $x$ ($p=-3$, $S=12$), and grows as $\frac38x^{-3/2}$ at small $x$. The atom does not become uniform on the screening scale as $Z$ grows: its inverse size and $k_s$ both scale as $Z^{1/3}$, while $k_F\propto Z^{2/3}$.

The following argument is an estimate, not a proof. Momentum transfers with $|\nabla n|/n\ll q\ll k_F$ see a locally uniform gas and contribute $-2c_0\,dq/q$. The lower end is set by screening or by inhomogeneity, whichever comes first: an electron at distance $r$ has an orbital frequency of order $k_F/r$, so the denominators $\Delta\sim qk_F$ stop falling at $q\sim1/r$. Since $|\nabla n|/n=2k_st$, write the cutoff as $q_c=k_sh$, with $h$ a $Z$-independent function of $x$, of order 1 where $t$ is of order 1 and proportional to $t$ for $t\gg1$. Then

$$\varepsilon_c\approx-2c_0\ln\frac{k_F}{k_s}+2c_0\ln h.$$

The first term contains $-2c_0\cdot\frac13\ln Z=-A\ln Z$. The second is of order $Z^0$ per electron, behaves as $c_0\ln t^2\sim\frac32c_0\ln(1/x)$ near the nucleus, and has a finite average against $x^{1/2}dx$. On this argument $A$ holds for the true correlation energy, while the order-$Z$ coefficient receives a nonlocal contribution and need not equal $B_{\rm LDA}$.

The second-order gradient correction $+\beta t^2$ per electron cannot supply that contribution. Take $\beta=0.066725$, the value that defines the PBE correlation functional. At small $x$ the average is $\beta\int\frac38x^{-3/2}x^{1/2}dx=\frac{3\beta}8\ln(1/x_c)$; the computed rate is $0.37500$. Cut off at $x_c\sim Z^{-2/3}$ this gives $+\frac\beta4Z\ln Z=+0.01668\,Z\ln Z$, which would cancel most of $A$. The logarithm comes from the region $t\gg1$, where an expansion in powers of $t^2$ does not apply and the cutoff argument gives $\ln t^2$ instead.

PBE is a model whose gradient term, at high density, goes from $\beta t^2$ at small $t$ to $c_0\ln t^2$ at large $t$. For the unpolarized gas it adds

$$H=\gamma\ln\!\Big[1+\frac\beta\gamma t^2\frac{1+\mathcal At^2}{1+\mathcal At^2+\mathcal A^2t^4}\Big],\qquad\mathcal A=\frac{\beta/\gamma}{e^{-\varepsilon_c/\gamma}-1},$$

with $\gamma=c_0$. At high density $e^{-\varepsilon_c/\gamma}\to e^{c_1/c_0}/r_s$, so $\mathcal A\propto r_s\to0$ at fixed $x$ and $H\to c_0\ln(1+\beta t^2/c_0)$. Its TF average is $0.04388$, so $B_{\rm PBE}=-0.00448+0.04388=0.0394$. The full functional on the TF density has slope $-0.020727$ and constant $0.03939$, as tested. In this model the gradient term leaves $A$ unchanged, reverses the sign of $B$ and makes it about nine times larger. Because the logarithmic form is built into PBE, this illustrates the cutoff argument without confirming it independently, and $0.0394$ is the PBE value of $B$, not a determination of the true one.

## 6. Iron and hafnium

The comparison uses self-consistent, nonrelativistic, spherical, spin-unpolarized LDA densities (Slater exchange and PW92) for Fe $3d^64s^2$ and Hf $4f^{14}5d^26s^2$ in an even-tempered Gaussian basis, checked by hydrogenic levels, the electron count and the virial theorem. These are model atoms: the spin polarization of the open shells and relativity are omitted. For Fe, placing five $3d$ electrons up and one down in the same orbitals lowers the magnitude of both the PW92 and the PBE correlation energy by about $0.02$ hartree.

For Fe the leading term is $-0.020727\times26\times3.2581=-1.756$ hartree ($-47.8$ eV), and $B_{\rm LDA}Z=-0.00476\times26=-0.124$ brings it to $-1.880$. For Hf, $-0.020727\times72\times4.2767=-6.382$ hartree ($-173.7$ eV), and $-0.00476\times72=-0.343$ gives $-6.725$. The PBE corrections are $0.03939\times26=+1.024$ and $0.03939\times72=+2.836$. Energies below are in hartree.

| | Fe | Hf |
|---|---|---|
| $-AZ\ln Z$ | −1.756 | −6.382 |
| two terms, PW92 | −1.872 | −6.705 |
| PW92, TF density | −2.136 | −7.187 |
| PW92, LDA density | −2.198 | −7.344 |
| two terms, PBE | −0.732 | −3.546 |
| PBE, LDA density | −1.130 | −4.269 |

Replacing the shell-structured density by the TF density lowers the magnitude of the PW92 energy by 2.8% (Fe) and 2.1% (Hf) of the value on the LDA density. Both densities hold $Z$ electrons, and where the dense-gas form holds a factor $f$ in $n$ changes $\varepsilon_c$ by $-\frac13c_0\ln f$, about $0.007$ hartree for a factor of two, against a mean magnitude of $2.198/26=0.085$ hartree for Fe. This weak dependence is consistent with a small change but fixes neither its size nor its sign.

The truncation of the gas expansion matters more. On the same TF density the remainder is $-2.136+1.872=-0.264$ for Fe and $-7.187+6.705=-0.482$ for Hf, 12% and 7% of the full values. By (3), $5.92$ of 26 and $8.04$ of 72 electrons lie at $r_s>1$, far from the limit of 20, which is approached with the slow power $x^{-0.77}$. In the outer part of this region the sign of $\delta$ is fixed: $c_0\ln r_s-c_1$ turns positive at $r_s=e^{c_1/c_0}\approx4.5$, while a correlation energy is negative. That outer part carries the smallest share of the remainder, about $-0.05$ in Fe and $-0.06$ in Hf; roughly half of the remainder in Fe and more than half in Hf comes from $r_s<1$, where the $O(r_s\ln r_s)$ correction is not yet small. Per electron the remainder falls from $0.0102$ to $0.0067$, a factor $1.5$, against $(72/26)^{2/3}\approx2.0$ for the pure power; the $Z^{1/3}\ln Z$ and $O(1)$ pieces cannot be separated from two atoms.

The leading term alone is $0.80$ and $0.87$ of the PW92 energy but $1.55$ and $1.50$ times the PBE energy. The two-term PBE form is $-AZ(\ln Z-1.90)$, with $0.0394/0.0207=1.90$, and $\ln Z$ is $3.26$ and $4.28$. That form alone would put the ratio at $1.756/0.732=2.40$ and $6.382/3.546=1.80$. It is too small in magnitude by 35% (Fe) and 17% (Hf) of the PBE energy on the LDA density. About three quarters of this gap is truncation and one quarter the change of density, since full PBE on the TF density gives $-1.034$ and $-4.073$. The shrinking gap offsets most of the change between the two atoms, so the actual ratio moves only from $1.55$ to $1.50$. The two-term form alone does not predict this near constancy. At these $Z$ the term $-0.0207\,Z\ln Z$ gives the PBE correlation energy to within a factor of about 1.5; within the two-term PBE form, the order-$Z$ term drops below a tenth of the leading one at $\ln Z=19$.

## Calculated quantities

```
G(0) = int R^2 du = 0.3213355
c0 = 0.0310907 Ha; RPA slope d eps/d ln rs = 0.0310905 Ha
q * direct 2nd order at q=0.001 kF = -0.0621814 Ha
alpha = 0.521062; int R^2 ln R du = -0.176945; G integrals = -0.090043
c_RPA = -0.071099 Ha; eps_2x = 0.024179 Ha; c1 = 0.046920 Ha
PW92: c0 = 0.0310907 Ha, c1 = 0.046643 Ha
A = 0.020727 Ha = 0.5640 eV
TF: chi'(0) = -1.588071, b = 0.88534 bohr, a_s = 1.27688 bohr
<ln(x/chi)> = 2.22313; <ln rs> + (2/3) ln Z = 1.35599
int x chi dx = 9.1943; <rs> Z^(2/3) = 11.740 bohr
B_LDA (exact c1) = -0.00476 Ha = -0.1296 eV
B_RPA = -0.02894 Ha; B_PW92 = -0.00448 Ha
beta = 0.066725 Ha; <H> = 0.04388 Ha; B_PBE = 0.03939 Ha
slope of Ec/Z in ln Z, Z=1e9..1e10 (RPA, PW92, PBE): -0.020727 -0.020727 -0.020727 Ha
Ec/Z + A ln Z at Z=1e10 (RPA, PW92, PBE): -0.02894 -0.00449 0.03939 Ha
PW92 remainder/Z: -5.15e-05 Ha (1e6), -8.65e-07 Ha (1e9), ratio 59.5
d<t2>/d ln(1/x) = 0.37500; spurious beta/4 = 0.01668 Ha
t2 at x=1: 1.5607; at largest x: 0.5000
electrons with rs>1: 19.99 (Z=1e15), limit 19.99
Fe: Z = 26, ln Z = 3.2581, TF electrons with rs>1 = 5.92
Fe: -A Z ln Z = -1.756 Ha = -47.8 eV
Fe: two-term LDA = -1.880 Ha, PW92 = -1.872 Ha
Fe: two-term PBE = -0.732 Ha
Fe: PW92 on TF density = -2.136 Ha
Fe: LDA total energy = -1261.1 Ha
Fe: on LDA density, PW92 = -2.198 Ha, PBE = -1.130 Ha
Fe: leading term / PW92 = 0.799, / PBE = 1.554
Hf: Z = 72, ln Z = 4.2767, TF electrons with rs>1 = 8.04
Hf: -A Z ln Z = -6.382 Ha = -173.7 eV
Hf: two-term LDA = -6.725 Ha, PW92 = -6.705 Ha
Hf: two-term PBE = -3.546 Ha
Hf: PW92 on TF density = -7.187 Ha
Hf: LDA total energy = -14317.5 Ha
Hf: on LDA density, PW92 = -7.344 Ha, PBE = -4.269 Ha
Hf: leading term / PW92 = 0.869, / PBE = 1.495
```
